\section*{Diffusion remaining during linear cooling, with a gettering example}

\section{Problem}

An impurity in a solid film has the diffusivity
\begin{equation}
D(T)=D_0\,e^{-E/(kT)},
\end{equation}
where $D_0$ and the activation energy $E$ are constants. From time $t=0$ the film is cooled as $T(t)=T_0-bt$, with constant $b>0$. Assume that $E\gg kT_0$.

\begin{enumerate}
\item[(a)] Estimate the integrated diffusivity $\Theta=\int D\,dt$ that remains when the ramp begins.
\item[(b)] Find the first correction relative to this estimate, and bound the remaining error.
\item[(c)] How do a finite end temperature, an error in $T_0$, and a cooling rate that falls with time change the result?
\item[(d)] The impurity is initially uniform in a film of thickness $h$. One face reflects it and the other touches an ideal getter, which holds the concentration there at zero. What fraction is left in the film after the ramp?
\item[(e)] Evaluate the results for sodium in a 1000 nm SiO$_2$ film, with the rough values $D_0=1$ cm$^2$/s, $E=1.2$ eV, $T_0=550$ K and $b=0.1$ K/s.
\end{enumerate}

\section{Solution}

\subsection{(a) The estimate}

Since $dT=-b\,dt$, time can be replaced by temperature. The minus sign reverses the limits:
\begin{equation}
\Theta=\frac1b\int_0^{T_0}D(T)\,dT .
\label{eq:temp}
\end{equation}
The lower limit continues the ramp to absolute zero; part (c) shows what this adds. Define
\begin{equation}
x=\frac{E}{kT_0},\qquad \frac{E}{kT}=x+s .
\end{equation}
The variable $s$ runs from $0$ at $T_0$ to infinity at $T=0$. Solving for $T$ and differentiating gives
\begin{equation}
T=\frac{T_0}{1+s/x},\qquad
dT=-\frac{T_0}{x}\frac{ds}{(1+s/x)^2}.
\end{equation}
Also $D(T)=D_0e^{-x-s}=D(T_0)e^{-s}$. Substitution in Eq.~\eqref{eq:temp}, with the minus sign again used to order the limits, yields
\begin{equation}
\Theta=\Theta_0R,\qquad
\Theta_0=\frac{D(T_0)T_0}{xb},\qquad
R=\int_0^\infty\frac{e^{-s}}{(1+s/x)^2}\,ds .
\label{eq:R}
\end{equation}
The exponential confines the important values of $s$ to a few units. For $x\gg1$ the denominator is then close to one, and $R\approx\int_0^\infty e^{-s}ds=1$. Inserting $x=E/(kT_0)$,
\begin{equation}
\boxed{\Theta\approx\Theta_0=\frac{D(T_0)\,kT_0^2}{Eb}.}
\end{equation}
The ramp is thus worth a hold at $T_0$ for the time $kT_0^2/(Eb)$. In that time the temperature falls by $kT_0^2/E$, which lowers $D$ by a factor of about $e$.

\subsection{(b) The first correction and its error}

Put $u=s/x\ge0$. Two products show how $(1+u)^{-2}$ can be bounded:
\begin{align}
(1-2u)(1+u)^2&=1-3u^2-2u^3\le1,\\
(1-2u+3u^2)(1+u)^2&=1+4u^3+3u^4\ge1 .
\end{align}
Division by the positive quantity $(1+u)^2$ gives
\begin{equation}
1-2u\le\frac1{(1+u)^2}\le1-2u+3u^2 .
\end{equation}
Now multiply by $e^{-s}$ and integrate, using $\int_0^\infty se^{-s}ds=1$ and $\int_0^\infty s^2e^{-s}ds=2$. The inequalities are strict for $s>0$, so
\begin{equation}
1-\frac2x<R<1-\frac2x+\frac6{x^2}.
\label{eq:bound}
\end{equation}
Therefore
\begin{equation}
\boxed{\Theta=\frac{D(T_0)kT_0^2}{Eb}
\left[1-\frac{2kT_0}{E}+O\!\left(\frac{k^2T_0^2}{E^2}\right)\right].}
\end{equation}
The remainder after the correction is positive and smaller than $6/x^2$ of the leading estimate. It is below 1\% of that estimate once $x>\sqrt{600}\approx24.5$. When $x$ is of order one the expansion is of no use, and the integral in Eq.~\eqref{eq:R} must be evaluated.

The negative sign comes from the curvature of $1/T$. With $y=(T_0-T)/T_0$,
\begin{equation}
\frac{E}{kT}-x=x\left(\frac1{1-y}-1\right)=x(y+y^2+\cdots).
\end{equation}
The term $xy$ alone gives the leading estimate. The next term makes $D$ fall faster and multiplies the integrand by about $1-xy^2$. Since $\int_0^\infty e^{-xy}dy=1/x$ and $\int_0^\infty xy^2e^{-xy}dy=2/x^2$, the relative loss is $2/x$, as before.

The coefficient depends on the assumed prefactor. If $D_0$ were proportional to $T^m$, the integrand in $R$ would gain a factor $(1+s/x)^{-m}$, and the first correction would be $-(2+m)/x$.

\subsection{(c) End temperature, starting temperature and cooling law}

\paragraph{End temperature.}
If the ramp stops at $T_{\rm end}$, the part wrongly included is the same integral started from $T_{\rm end}$. The ratio of the two leading estimates gives its share:
\begin{equation}
\frac{\Theta(T_{\rm end})}{\Theta(T_0)}\approx
\left(\frac{T_{\rm end}}{T_0}\right)^2
\exp\!\left[-\frac Ek\left(\frac1{T_{\rm end}}-\frac1{T_0}\right)\right].
\label{eq:end}
\end{equation}
The continuation to zero is harmless when this is much smaller than the accuracy sought. A short ramp needs care: at $x\approx25$ the share is about 10\% if the ramp covers $2kT_0^2/E$, and about 0.1\% if it covers $5kT_0^2/E$.

\paragraph{Starting temperature.}
Differentiating Eq.~\eqref{eq:temp} with respect to its upper limit gives $d\Theta/dT_0=D(T_0)/b$. Dividing by $\Theta=D(T_0)T_0R/(xb)$ and using $1/R\approx1+2/x$,
\begin{equation}
\frac{d\ln\Theta}{dT_0}=\frac{x}{T_0R}\approx\frac{x+2}{T_0}.
\label{eq:slope}
\end{equation}

\paragraph{Newtonian cooling.}
Let the film instead relax exponentially toward an ambient temperature $T_a$, with the same initial rate $b$. The rate is then proportional to $T-T_a$:
\begin{equation}
-\frac{dT}{dt}=b\,\frac{T-T_a}{T_0-T_a}
=b\left[1-\frac{T_0-T}{T_0-T_a}\right].
\end{equation}
The time spent per kelvin is the reciprocal of this rate. Near $T_0$ it is
\begin{equation}
\frac1b\left[1+\frac{T_0-T}{T_0-T_a}+\cdots\right],
\qquad T_0-T\approx\frac{T_0s}{x}.
\end{equation}
Averaging $s$ with the weight $e^{-s}$ gives one. The slower cooling therefore adds $T_0/[x(T_0-T_a)]$ to the relative correction, so that
\begin{equation}
\Theta_N\approx\Theta_0\left[1+\frac1x\left(-2+\frac{T_0}{T_0-T_a}\right)\right].
\label{eq:newton}
\end{equation}
This requires $T_0-T_a\gg kT_0^2/E$. The integral must stop slightly above $T_a$, because the film takes infinite time to reach $T_a$ and $D(T_a)$ is not zero. The two first-order terms cancel when $T_a=T_0/2$. The coefficient $-2$ thus belongs to linear cooling, and a modest departure from linearity can be as important as the correction itself.

\subsection{(d) The fraction left by an ideal getter}

Let $z=0$ be the reflecting face and $z=h$ the getter face. Without drift or trapping, and with $D$ the same throughout the film, the concentration obeys $\partial c/\partial t=D(t)\,\partial^2c/\partial z^2$. Define $\theta(t)=\int_0^tD\,dt'$. Since $\partial c/\partial t=D\,\partial c/\partial\theta$,
\begin{equation}
\frac{\partial c}{\partial\theta}=\frac{\partial^2c}{\partial z^2},
\qquad \left.\frac{\partial c}{\partial z}\right|_{z=0}=0,\qquad c(h)=0 .
\end{equation}
The temperature history enters through $\theta$ alone. The modes that satisfy both boundary conditions are $\cos\lambda_nz$, with $\lambda_n=(2n+1)\pi/(2h)$ and $n=0,1,2,\ldots$; each decays as $e^{-\lambda_n^2\theta}$. For a uniform initial concentration $c_0$, the amplitude of a mode is
\begin{equation}
a_n=\frac{2c_0}{h}\int_0^h\cos\lambda_nz\,dz
=\frac{2c_0(-1)^n}{h\lambda_n}.
\end{equation}
The average of $\cos\lambda_nz$ over the film is $(-1)^n/(h\lambda_n)$. Multiplying it by $a_n/c_0$ gives $2/(h\lambda_n)^2$, and the fraction left after the whole ramp is
\begin{equation}
f=\sum_{n=0}^{\infty}\frac{8}{(2n+1)^2\pi^2}
\exp\!\left[-\frac{(2n+1)^2\pi^2\Theta}{4h^2}\right].
\label{eq:f}
\end{equation}

When $\Theta\ll h^2$, the reflecting face has not yet been felt and the film acts as a half-space. At distance $r$ from the getter, $c=c_0\,{\rm erf}[r/(2\sqrt\theta)]$, whose slope at $r=0$ is $c_0/\sqrt{\pi\theta}$. Integrating this slope over $\theta$ gives the amount captured per unit area, $2c_0\sqrt{\Theta/\pi}$. Hence
\begin{equation}
1-f\approx\frac{2}{\sqrt\pi}\frac{\sqrt\Theta}{h}.
\label{eq:short}
\end{equation}
In this regime a small relative error in $\Theta$ causes half that relative error in the captured amount.

A freeze-out temperature $T^*$ can be defined by $\Theta(T^*)=h^2$. Equation~\eqref{eq:f} then gives $f\approx0.07$: an ideal getter acting from $T^*$ downward still removes most of the impurity. Because the leading estimate is too large, it reaches $h^2$ at too low a temperature. Its logarithm is too large by about $2/x^*$, where $x^*=E/(kT^*)$, and its logarithmic slope is about $x^*/T^*$. The resulting error in temperature is
\begin{equation}
\Delta T^*\approx-\frac{2/x^*}{x^*/T^*}=-\frac{2T^*}{(x^*)^2}.
\label{eq:freeze}
\end{equation}

\subsection{(e) Sodium in an SiO$_2$ film}

At 550 K, $kT_0=0.0474$ eV and $x=1.2/0.0474=25.3$. The temperature scale is $T_0/x=21.7$ K, and the equivalent hold lasts $21.7/0.1=217$ s. With $D(T_0)=1.01\times10^{-11}$ cm$^2$/s,
\begin{equation}
\Theta_0=(1.0095\times10^{-11})(217.2)
=2.19\times10^{-9}\ {\rm cm^2}.
\end{equation}
The first correction is $-2/25.3=-7.9\%$, which gives $2.02\times10^{-9}$ cm$^2$. Direct integration gives
\begin{equation}
\Theta=2.04\times10^{-9}\ {\rm cm^2}=2.04\times10^5\ {\rm nm^2},
\end{equation}
or $\sqrt\Theta=451$ nm. The corrected estimate is 0.9\% below the direct value. The actual change from the leading estimate is $-7.1\%$; it differs from the first correction by 0.8\% of $\Theta_0$, within the bound of 0.94\% from Eq.~\eqref{eq:bound}. Direct integrals at $x=200$ and $400$, extrapolated to large $x$, give $-1.9997$ for the coefficient of $1/x$.

Ninety per cent of $\Theta$ is spent by 507 K, the first 43 K of the ramp. Stopping at 300 K omits a share of only $2\times10^{-10}$, in agreement with Eq.~\eqref{eq:end}. The starting temperature matters much more: the logarithmic slope is 4.95\% per kelvin, against 4.97\% from Eq.~\eqref{eq:slope}, and starting 5 K hotter raises $\Theta$ by 28\%.

For the getter, $\Theta/h^2=0.204$. The first two terms of Eq.~\eqref{eq:f} are
\begin{equation}
f\approx0.811\,e^{-0.503}+0.090\,e^{-4.52}
=0.490+0.001=0.491 .
\end{equation}
About 49\% of the sodium remains in this model without drift. The half-space result, Eq.~\eqref{eq:short}, gives $1-1.128\times0.451=0.491$ as well, so the reflecting face still has little effect on the total. A separate solution of the diffusion equation in real time also gives 49.1\%; halving its resolution in space and time changes this by 0.01 percentage points.

The freeze-out temperature is 584.0 K from the direct integral and 582.3 K from the leading estimate. Before rounding, the difference is 1.75 K in size, while Eq.~\eqref{eq:freeze} predicts 2.05 K. Keeping the next term in both $\ln R\approx-2/x^*+4/(x^*)^2$ and the slope $(x^*+2)/T^*$ multiplies the prediction by about $1-4/x^*=0.83$. This gives 1.71 K and accounts for most of the discrepancy; the rest is of higher order in $1/x^*$.

\section{A few cases}

In the table, $\Theta_{\rm d}$ is the direct integral for the linear ramp. Each case changes only what is named. The Newtonian case has the same initial rate, an ambient temperature of 300 K and an integral stopped at 310 K.

\begin{center}
\begin{tabular}{lcc}
\hline
Case & $\Theta/\Theta_{\rm d}$ & Left (\%)\\
\hline
Leading estimate & 1.08 & 47\\
With first correction & 0.99 & 49\\
Direct integral & 1.00 & 49\\
Newtonian cooling & 1.09 & 47\\
$E=1.1$ eV & 8.9 & 0.9\\
$E=1.3$ eV & 0.11 & 83\\
0.1 V drop, drift to getter & 1.00 & 30\\
0.1 V drop, drift from getter & 1.00 & 66\\
\hline
\end{tabular}
\end{center}

For Newtonian cooling the added term is $+8.7\%$, so Eq.~\eqref{eq:newton} predicts a net change of $+0.8\%$ from $\Theta_0$. Direct integration gives $+1.2\%$. In this case the uncorrected formula is closer than the one with $-2/x$, because two errors nearly cancel.

A shift of 0.1 eV in $E$ at fixed $D_0$ changes $\Theta$ by a factor of about nine. This comes mainly from $e^{0.1/0.0474}\approx8$. The 7.9\% correction is thus a statement about the integral for given parameters; it does not make a prediction accurate to a few per cent when $E$ is poorly known.

The last two rows treat sodium as a singly charged ion in a uniform field. The drift term in the flux is $D(eF/kT)c$, where $F$ is the field component toward the getter. Its strength across the film is measured by the potential drop divided by $kT/e$. For 0.1 V this ratio is 2.1 at 550 K and rises on cooling, so drift competes with diffusion although the field is only 0.001 MV/cm. The fraction left is then no longer a function of $\Theta$ alone. Equation~\eqref{eq:f} requires a drop much smaller than $kT_0/e=47$ mV. This limit also applies to the field of the ions themselves, which is left out here. If $N$ uncompensated ions per unit area are spread evenly through the film and the field vanishes outside the getter face, their own drop is $eNh/(2\varepsilon)$, where $\varepsilon$ is the permittivity of the oxide. With a relative permittivity of 3.9 it reaches 47 mV at $N\approx2\times10^9$ cm$^{-2}$. Ions that stay charged after capture add to this drop. With this boundary condition the field drives the sodium away from the getter. At that density, including the field raises the fraction left from 49\% to about 52\% if captured ions are neutralized, and to about 57\% if they stay charged. If the field instead vanishes at the reflecting face, the drift is toward the getter and about 42\% is left. The results without drift therefore hold for sodium that is much more dilute than this, or whose charge stays compensated locally while the sodium moves.

\section{The model and a real oxide}

A phosphosilicate glass on top of an oxide is a real getter for mobile sodium. The values of $D_0$ and $E$ used here are rough ones, in the regime of tracer diffusion in vitreous silica. Ionic transport in thermal oxide films can show a considerably lower activation energy, so the 0.1 eV variation is a sensitivity study and not an error bar. With $E=1.0$ eV and the same $D_0$, $\Theta/h^2$ would be about 16, and an ideal getter would leave practically no sodium. The 49\% found above is thus a worked example and not a prediction for a thermal oxide. A rate of 0.1 K/s suits a slow furnace ramp, but a wafer unloaded above 550 K can cool faster. At 1 K/s, $\Theta$ would be ten times smaller, and Eq.~\eqref{eq:short} would leave about 84\% in the film. The uniform start is also special: it describes sodium that is spread through the film when the getter begins to act at 550 K. The getter has a finite capacity too. For an assumed 100 nm glass layer and an equilibrium concentration ratio of 100, the film would retain $1/(1+100\times100/1000)=9\%$ at equilibrium, where an ideal sink would retain nothing. After the ramp considered here, the captured 51\% would correspond to a film concentration of about $0.05c_0$ at the getter face if the glass were well mixed. Because the diffusion problem is linear, holding the face at this concentration throughout would lower the captured amount by only about 5\%. That is a smaller change than the 0.1 V drop or the 0.1 eV shift in $E$ causes in the table. Trapping and slow release at the oxide interfaces are left out and could leave more sodium behind; their size is not estimated here.

\section*{Computed results}
\begin{verbatim}
prefactor D0 (rough): 1.0 cm2/s
activation energy E (rough): 1.20 eV
start temperature T0: 550 K
cooling rate b: 0.10 K/s
film thickness h: 1000 nm
kT0: 0.04740 eV
x = E/kT0: 25.319 (no unit)
D(T0): 1.0095e-11 cm2/s
temperature scale kT0^2/E: 21.72 K
effective time kT0^2/(Eb): 217.2 s
leading estimate: 2.1930e-09 cm2
first correction -2kT0/E: -7.90 %
corrected estimate: 2.0198e-09 cm2
direct integral: 2.0376e-09 cm2
direct integral, converted: 2.0376e+05 nm2
true change from leading: -7.09 %
error of corrected estimate: -0.87 %
bound 6/x^2 on remainder: 0.94 % of leading
square root of integral: 451.4 nm
large-x coefficient, linear: -1.9997 (no unit)
90 % of budget spent by: 507.0 K
fraction left, leading: 47.25 %
fraction left, corrected: 49.35 %
fraction left, direct integral: 49.13 %
fraction left, real-time solver: 49.14 %
solver shift, coarse minus fine: 0.010 %-points
freeze-out, direct integral: 584.02 K
freeze-out, leading estimate: 582.27 K
freeze-out shift 2T/x^2: 2.05 K
end temperature of linear ramp: 300 K
share omitted below end: 2.11e-10 (no unit)
same share, estimate: 2.04e-10 (no unit)
ambient for Newtonian cooling: 300 K
end of Newtonian integral: 310 K
large-x coefficient, Newtonian: 0.2000 (no unit)
Newtonian first term: +8.69 %
Newtonian integral: 2.2194e-09 cm2
Newtonian vs leading: +1.21 %
fraction left, Newtonian: 46.94 %
log slope in T0: 4.95 %/K
integral change for T0 + 5 K: +27.8 %
integral factor for E - 0.1 eV: 8.942 (no unit)
integral factor for E + 0.1 eV: 0.113 (no unit)
fraction left for E - 0.1 eV: 0.90 %
fraction left for E + 0.1 eV: 82.91 %
assumed potential drop: 0.10 V
field from that drop: 0.0010 MV/cm
drop over kT0/e: 2.11 (no unit)
fraction left, drift to sink: 30.18 %
fraction left, drift from sink: 65.85 %
assumed getter thickness: 100 nm
assumed segregation ratio: 100 (no unit)
equilibrium left, finite getter: 9.09 %
\end{verbatim}
